# Magnetic-dipole limit on the lifetime of erbium emission in silicon

**Question.** An Er³⁺ ion sits deep inside a silicon crystal and emits near 1.54 µm. If magnetic-dipole radiation were its sole way to decay, how long would the excited state live, and how does that time scale with the refractive index of the host?

**Answer.** The emission connects two manifolds of the 4f¹¹ configuration: the first excited one, with $J'=13/2$, and the ground manifold, with $J=15/2$. The rate wanted is the magnetic-dipole rate $A$ summed over all final states. A single spectral line carries only part of it. The estimate needs two things: the magnetic field of one photon in silicon, and the magnetic moment of the transition. Silicon is taken as uniform, isotropic, transparent and nonmagnetic, with no surface nearby. SI units are used, and wavelengths are vacuum wavelengths unless stated otherwise.

### The magnetic field of one photon

Let $n(\omega)$ be the refractive index and $k=n\omega/c$ the wavenumber. In a box of volume $V$, write the magnetic field of one mode as

$$\mathbf B=b\,\mathbf e\,a\,e^{i\mathbf k\cdot\mathbf r}+\text{h.c.},$$

where $a$ removes a photon and $\mathbf e$ is a unit vector normal to $\mathbf k$. The number $b$ follows from the energy. In a classical state $a$ becomes a number $\alpha$, the field has the peak amplitude $B_0=2b|\alpha|$, and the energy is $\hbar\omega|\alpha|^2$. The mean energy of a wave in a transparent dispersive medium is

$$U=\frac V4\left[\varepsilon_0\frac{d(\omega n^2)}{d\omega}E_0^2+\frac{B_0^2}{\mu_0}\right].$$

With $E_0=cB_0/n$ and $\varepsilon_0c^2=1/\mu_0$ this becomes

$$U=\frac{VB_0^2}{4\mu_0}\left[\frac1{n^2}\frac{d(\omega n^2)}{d\omega}+1\right]
=\frac{VB_0^2}{4\mu_0}\left[2+\frac{2\omega}{n}\frac{dn}{d\omega}\right]
=\frac{VB_0^2}{4\mu_0}\,\frac{2n_g}{n},$$

where $n_g=n+\omega\,dn/d\omega$ is the group index. Setting $B_0^2=4b^2|\alpha|^2$ and $U=\hbar\omega|\alpha|^2$ gives

$$b^2=\frac{\mu_0\hbar\omega}{2V}\,\frac{n}{n_g}.$$

### Why the rate grows as the cube of the index

The coupling is $-\mathbf m\cdot\mathbf B$. For a transition with moment matrix element $\mathbf m$, the golden rule reads

$$\Gamma=\frac{2\pi}{\hbar^2}\sum_{\mathbf k,\mathbf e}b^2|\mathbf m\cdot\mathbf e|^2\,\delta(\omega_k-\omega).$$

The two polarizations together give $|\mathbf m|^2-|\hat{\mathbf k}\cdot\mathbf m|^2$, whose average over directions is $\tfrac23|\mathbf m|^2$. The sum over $\mathbf k$ becomes $V/(8\pi^3)\int4\pi k^2\,dk$, and the delta function turns $dk$ into $dk/d\omega=n_g/c$. Hence

$$\Gamma=\frac{2\pi}{\hbar^2}\cdot\frac{\mu_0\hbar\omega}{2V}\frac n{n_g}\cdot\frac{V}{8\pi^3}\,4\pi\,\frac{n^2\omega^2}{c^2}\,\frac{n_g}{c}\cdot\frac23|\mathbf m|^2
=\frac{\mu_0n^3\omega^3}{3\pi\hbar c^3}\,|\mathbf m|^2 .$$

The group index cancels: slow light has more modes per unit frequency, but each photon carries a weaker magnetic field. What remains is $n^3$ with the phase index.

This matters for silicon. A one-oscillator dispersion model with its resonance at 4.1 eV and $n=3.45$ at the emission frequency has $n_g=3.577$, so one factor of $n_g$ in place of $n$ would change the rate by 3.7%. As a test, the golden-rule sum was carried out over the discrete modes of a periodic box filled with this medium, with the delta function replaced by a Gaussian of 5% relative width. It agrees with the equally smeared formula to a relative $1.5\times10^{-10}$. Enlarging the box from 10 to 30 internal wavelengths shifts the sum by a relative $1.2\times10^{-4}$.

### Does the ion feel the macroscopic field?

An ion is not a point in a smooth dielectric. A simple model of its surroundings is an empty sphere of radius $r_0$ with the ion at its centre. Let $x=\omega r_0/c\ll1$. Inside, the field is an outgoing dipole wave $h_1$ plus a reflected regular wave $R\,j_1$; outside it is $T\,h_1$ with argument $n\omega r/c$. For small $u$,

$$h_1\simeq-\frac i{u^2},\quad (uh_1)'\simeq\frac i{u^2},\quad j_1\simeq\frac u3,\quad (uj_1)'\simeq\frac{2u}3 .$$

For a magnetic dipole the tangential electric field is proportional to the radial function $f$, and the tangential magnetic field to $(rf)'/r$. Continuity of both gives

$$-\frac i{x^2}+\frac{Rx}3=-\frac{iT}{n^2x^2},\qquad
\frac i{x^2}+\frac{2Rx}3=\frac{iT}{n^2x^2}.$$

Adding the two gives $Rx=0$ at the order $1/x^2$ kept here. The reflected wave thus drops out of the matching at this order, and $T=n^2$. The wave itself is not small: in a lossless cavity the power ratio equals $1+\operatorname{Re}R$, so the wave returned by the wall, acting back on the dipole, supplies the whole increase in power. Far away the electric amplitude is $|T|/n$ times its vacuum value, and the power flux is proportional to $n|E|^2$. The power ratio is therefore $n\,|T|^2/n^2=n^3$. The small cavity changes nothing, because the magnetic near field does not notice a nonmagnetic wall.

For an electric dipole the two fields exchange roles, and the tangential electric field carries an extra $1/n^2$ outside:

$$-\frac i{x^2}+\frac{Rx}3=-\frac{iT}{n^2x^2},\qquad
\frac i{x^2}+\frac{2Rx}3=\frac{iT}{n^4x^2}.$$

Subtracting twice the first from the second removes $R$ and leaves $3=(T/n^2)(2+1/n^2)$, so $T/n^2=3n^2/(2n^2+1)$. The flux is now proportional to $|H|^2/n$, and the power ratio is

$$\frac{|T|^2}{n^3}=n\left(\frac{3n^2}{2n^2+1}\right)^2 .$$

Matching the full spherical waves at $r_0=0.25$ nm with $n=3.45$ gives factors of 41.06 for the magnetic dipole and 7.149 for the electric one, in agreement with both limits. In this model silicon favours magnetic over electric emission by a factor of almost six, relative to vacuum.

### The moment of the transition

The moment operator is $-\mu_B(\mathbf L+2\mathbf S)$, with the electron g-factor set to 2 for now. Take the lowest term of 4f¹¹, with $L=6$ and spin $3/2$. Since $\mathbf L+2\mathbf S=\mathbf J+\mathbf S$ and $\mathbf J$ does not connect different values of $J$, only $\mathbf S$ contributes.

Label states by $|M_L,M_S\rangle$. The top state of the ground manifold is $|6,\tfrac32\rangle$. Lowering it with $J_-=L_-+S_-$ gives $\sqrt{12}\,|5,\tfrac32\rangle+\sqrt3\,|6,\tfrac12\rangle$, or after normalization

$$|\tfrac{15}2,\tfrac{13}2\rangle=\frac{2|5,\tfrac32\rangle+|6,\tfrac12\rangle}{\sqrt5}.$$

The top state of the excited manifold has the same total projection and is orthogonal to this:

$$|u\rangle=\frac{2|6,\tfrac12\rangle-|5,\tfrac32\rangle}{\sqrt5}.$$

Lowering once more, with norm $\sqrt{28}$, gives

$$|\tfrac{15}2,\tfrac{11}2\rangle=\frac{2\sqrt{22}\,|4,\tfrac32\rangle+4\sqrt3\,|5,\tfrac12\rangle+2|6,-\tfrac12\rangle}{\sqrt{5\cdot28}} .$$

Three final states can be reached from $|u\rangle$:

- By $S_+$: $S_+|u\rangle=2\sqrt3\,|6,\tfrac32\rangle/\sqrt5$, with squared element $12/5$.
- By $S_z$: the element is $(1-3)/5=-2/5$, with square $4/25$.
- By $S_-$: $S_-|u\rangle=(4|6,-\tfrac12\rangle-\sqrt3\,|5,\tfrac12\rangle)/\sqrt5$. The element is $(8-12)/(5\sqrt{28})$, with square $4/175$.

Because $S_x^2+S_y^2=\tfrac12(S_+S_-+S_-S_+)$, the $S_\pm$ terms enter with weight one half:

$$\frac{|\mathbf m|^2}{\mu_B^2}=\frac65+\frac4{25}+\frac2{175}=\frac{48}{35}.$$

This holds for every state of the excited manifold. The operator $\sum_iS_iPS_i$, with $P$ the projector on the ground manifold, is unchanged by rotations, so it has one value on all 14 states. A crystal field that merely mixes these states among themselves therefore leaves the total rate unchanged, as long as the small differences in $\omega^3$ are neglected. At low temperature the ion emits from the lowest crystal-field (Stark) level, and the result still applies as long as the crystal field's mixing of different $J$ is neglected. That mixing is not negligible in practice, as discussed below.

Summed over the 14 states, the line strength is $14\times48/35=19.2$ in units of $\mu_B^2$. Diagonalizing the Coulomb and weak spin-orbit interactions among all 364 determinants of 4f¹¹ gives 19.199993.

### The estimate

At 1540 nm the photon energy is 0.805 eV, and the vacuum rate is

$$A_0=\frac{\mu_0\omega^3\mu_B^2}{3\pi\hbar c^3}\cdot\frac{48}{35}=10.13\ \text{s}^{-1},$$

a vacuum lifetime of about 99 ms. For silicon at 20 K take the rough index $n=3.45$, so that $n^3=41.06$:

$$A=41.06\times10.13\ \text{s}^{-1}=416\ \text{s}^{-1},\qquad \tau=\frac1A=2.4\ \text{ms}.$$

A round vacuum rate of 10 s⁻¹ also gives 2.4 ms. In this approximation the magnetic-dipole lifetime is thus about 2.4 ms.

At fixed line strength $\tau\propto(\lambda/n)^3$: what counts is the wavelength inside the crystal, here 446 nm. A small change of index gives $\delta\tau/\tau=-3\,\delta n/n$. Going to a rough room-temperature index of 3.48 shortens this lifetime by 2.6%, to 2.34 ms.

### How firm the number is

Two corrections to the rate can be sized. The full spin-orbit coupling mixes other terms into both manifolds. With rough Slater integrals and a spin-orbit constant of 0.295 eV, and with the true electron g-factor, the line strength falls from 19.2 to 18.9. The ground manifold is also split by the crystal field. For a rough span of 50 meV, with eight equally spaced lines of equal weight running down from 0.805 eV, the average of $\omega^3$ falls by 9%. Together these give 373 s⁻¹ and 2.7 ms. This figure is only indicative: the equal weights are an assumption, and crystal-field mixing between different $J$ is left out. In model crystal fields (cubic or of lower symmetry) with the same 50 meV span, the lowest excited level decays mainly to the low ground levels, so the $\omega^3$ correction is only 0 to 3%. The mixing between different $J$ is the larger effect: it lowers the strength from that level by about 3 to 22%. The lifetime then lies between about 2.6 and 3.2 ms, and a wider span pushes it higher, so the second digit is not secure.

### What it says about real erbium in silicon

The magnetic-dipole time is a ceiling on the decay time of an isolated ion. An electric-dipole part adds to the rate without interference: modes $\mathbf k$ and $-\mathbf k$ with the same electric field have opposite magnetic fields, so the cross terms cancel in the sum. Nonradiative channels add further. The ceiling can fail for an observed signal if emitted photons are reabsorbed by other ions or if the excited state is refilled. The rate itself changes if a surface lies within about half an internal wavelength, which can happen in shallow implanted layers. Below a flat silicon-vacuum surface the orientation-averaged magnetic-dipole rate is about half the bulk value at a depth of 45 nm and about 13% above it near 160 nm, so close to a surface the lifetime can exceed the bulk ceiling.

Many measured low-temperature decay times are roughly 1 ms, below the ceiling and of the same order; some erbium sites decay several times faster. A total rate near 1000 s⁻¹ would leave some 600 s⁻¹ to other channels, and the decay time alone does not tell which. Starting from the uncorrected 416 s⁻¹, an electric-dipole rate of 10 s⁻¹ in vacuum would become 71 s⁻¹ in the cavity model and reduce 2.4 ms to 2.1 ms. Halving the lifetime would take 58 s⁻¹ in vacuum. These electric-dipole figures depend strongly on the local-field model. The Lorentz local field gives the factor $n[(n^2+2)/3]^2\approx74$ instead of 7.1. Silicon would then favour electric over magnetic emission, 10 s⁻¹ in vacuum would reduce the lifetime to about 0.86 ms, and 5.6 s⁻¹ would be enough to halve it. Which factor suits a real site is not settled here.

The estimate leaves out nonradiative loss, which can be much faster than the radiation. Suppose the excitation returns to the silicon host at a rate $W_0e^{-E_b/k_BT}$, with the rough values $E_b=0.15$ eV and $W_0=10^9$ s⁻¹. This is negligible at 20 K, equals the magnetic-dipole rate near 120 K, and reaches $3\times10^6$ s⁻¹ at 300 K, where the model lifetime is about 0.3 µs. The prefactor is uncertain, so these are orders of magnitude. Free carriers can also take up the energy by an Auger process. With a rough coefficient of $5\times10^{-13}$ cm³/s, a density of $8\times10^{14}$ cm⁻³ halves the lifetime. The millisecond scale is therefore relevant to cold material with few free carriers; at room temperature, in this model, back-transfer sets the lifetime as long as the carrier density stays well below about $6\times10^{18}$ cm⁻³, where the Auger rate equals it; in more heavily doped material the Auger process takes over. The numerical output below lists the inputs and the main results.

## Computed values

```
Vacuum wavelength (input): 1540 nm
Photon energy: 0.8051 eV
Index at 20 K (rough input): 3.45
Index cubed: 41.06
Wavelength inside silicon: 446.4 nm
Dispersion model resonance (input): 4.1 eV
Group index of dispersion model: 3.577
Mode sum / formula - 1, vacuum: -1.7e-10
Mode sum / formula - 1, silicon: 1.5e-10
Relative shift, box 10 to 30 wavelengths: -1.2e-04
Cavity radius (input): 0.25 nm
MD factor with cavity: 41.06
Electric-dipole factor with cavity: 7.149
Number of 4f^11 determinants: 364
Line strength, LS formula: 19.2 muB^2
Line strength, weak spin-orbit diagonalization: 19.199993 muB^2
MD rate in vacuum, LS coupling: 10.13 1/s
MD rate in silicon: 415.9 1/s
MD lifetime limit in silicon: 2.404 ms
Lifetime limit from a round 10 per second: 2.435 ms
MD lifetime in vacuum: 98.73 ms
Slater integral F2 (rough input): 12 eV
Slater integral F4 (rough input): 8.4 eV
Slater integral F6 (rough input): 6.7 eV
Spin-orbit constant (rough input): 0.295 eV
Computed manifold gap: 0.8088 eV
Line strength, intermediate coupling, g = 2: 18.79 muB^2
Line strength, intermediate coupling, true g: 18.88 muB^2
Ground-manifold span (rough input): 50 meV
Rate factor from Stark spread: 0.9109
Refined MD rate in silicon: 372.6 1/s
Refined MD lifetime limit: 2.684 ms
Index at 300 K (rough input): 3.48
MD lifetime limit with 300 K index: 2.343 ms
Trial electric-dipole vacuum rate (input): 10 1/s
Trial electric-dipole rate in silicon, cavity: 71.49 1/s
Lifetime with trial electric-dipole rate: 2.052 ms
Electric-dipole vacuum rate that halves lifetime: 58.18 1/s
Back-transfer barrier (rough input): 0.15 eV
Back-transfer prefactor (rough input): 1.0e+09 1/s
Back-transfer rate at 20 K: 1.6e-29 1/s
Back-transfer rate at 300 K: 3.0e+06 1/s
Lifetime at 300 K with back-transfer: 0.33 us
Temperature where back-transfer equals MD rate: 118 K
Auger coefficient (rough input): 5.0e-13 cm^3/s
Carrier density that halves lifetime: 8.3e+14 cm^-3
```
